\section*{Two capacitance steps and the spill-over density of an insulated nitride gate}

An insulated gate on a barrier/GaN heterojunction can fill two electron layers, one at the heterojunction and one at the insulator/barrier interface. This guide derives the gate voltages at which they appear, the capacitance after each onset, and the electron density at which the second layer starts to fill. At each \textbf{Predict} line, cover the text below it and write down your answer first.

\subsection*{1. Premises and conventions}

The $z$ axis runs from the gate into the GaN. The insulator occupies $-(t_b+t_d)<z<-t_b$, the barrier $-t_b<z<0$, and the GaN $z>0$. With absolute permittivities $\varepsilon_d$ and $\varepsilon_b$, the capacitances per unit area are
\begin{equation}
C_d=\frac{\varepsilon_d}{t_d},\qquad C_b=\frac{\varepsilon_b}{t_b}.
\end{equation}
The elementary charge is $q>0$, $F$ is the $z$ component of the electric field, and $D=\varepsilon F$. Polarisation enters through explicit sheet charges, so it is not part of $D$. All charges and capacitances are per unit area. The premises are these.

\begin{enumerate}
\item The heterojunction carries a fixed polarisation charge $\sigma_\pi>0$. The insulator/barrier interface carries a fixed charge $\sigma_i$ of either sign, which contains the polarisation charge there and all trapped charge. Trap occupation does not follow the gate voltage. The interiors of insulator and barrier hold no fixed charge.
\item Mobile electrons have density $n_s$ in the GaN next to the heterojunction and $n_b$ at the insulator/barrier interface. The second layer is treated as a sheet at $z=-t_b$. The GaN holds no other charge, and the field vanishes below its electron layer.
\item Both electron layers share one Fermi level $E_F$, and they exchange electrons fast enough to follow the measuring signal. No current crosses the insulator. The gate Fermi level is $E_F-qV$, where $V$ is the gate voltage relative to the electron layers.
\item The conduction band edge steps up by $\Delta E_c>0$ from GaN to barrier. The Fermi energy above the GaN band edge at the heterojunction, $E_{F0}(n_s)=E_F-E_c(0^+)$, depends on $n_s$ alone. It includes the confinement energy, starts from $E_{F0}(0)=0$ and has a positive derivative. If $E_F$ lies below that edge, $n_s=0$.
\item At the insulator/barrier interface, electrons obey $E_F-E_c(-t_b^+)=E_i(n_b)$, with $E_i(0)=0$ and a positive derivative. If $E_F$ lies below that edge, $n_b=0$.
\end{enumerate}

The last two premises make both onsets sharp.

\subsection*{2. Fields from Gauss's law}

\textbf{Predict.} Which way does the barrier field point when the GaN holds no electrons?

Apply Gauss's law to a box that reaches from the barrier to the field-free GaN. It encloses $\sigma_\pi-qn_s$, hence $0-D_b=\sigma_\pi-qn_s$ and
\begin{equation}
D_b=qn_s-\sigma_\pi .
\label{eq:Db}
\end{equation}
For $n_s=0$ the field points towards the gate, away from the positive sheet. The spatial spread of the GaN electrons does not enter, because the box encloses them all.

A second box around the insulator/barrier interface gives $D_b-D_d=\sigma_i-qn_b$, so
\begin{equation}
D_d=q(n_s+n_b)-\sigma_\pi-\sigma_i .
\label{eq:Dd}
\end{equation}
The field inside the metal is zero, so the gate charge is $Q=D_d$. Since $\sigma_\pi$ and $\sigma_i$ are fixed,
\begin{equation}
dQ=q\,(dn_s+dn_b),\qquad C=\frac{dQ}{dV}.
\label{eq:dQ}
\end{equation}

\subsection*{3. The barrier edge at the insulator}

An electron at rest at the band edge has potential energy $-q\varphi$ plus a constant within each layer. With $F=-d\varphi/dz$ this gives $dE_c/dz=qF$. Define the height of the barrier edge at the insulator above the Fermi level,
\begin{equation}
U=E_c(-t_b^+)-E_F .
\end{equation}

\textbf{Predict.} Start at the Fermi level in the GaN and walk to the insulator. Which three energies do you add up?

First, the GaN edge at the heterojunction lies at $-E_{F0}$ relative to $E_F$. Second, the band step raises the edge by $\Delta E_c$. Third, crossing the barrier from $z=0$ to $z=-t_b$ changes it by $-qF_bt_b=-qD_b/C_b$. With Eq.~\eqref{eq:Db},
\begin{equation}
U=\Delta E_c-E_{F0}(n_s)+\frac{q(\sigma_\pi-qn_s)}{C_b}.
\label{eq:U}
\end{equation}
Both terms that contain $n_s$ lower $U$ as $n_s$ grows. The edge at the insulator therefore sinks towards the Fermi level while the heterojunction fills.

\subsection*{4. The gate voltage}

Let $\Phi_B$ be the height of the insulator band edge above the gate Fermi level at the metal, and $\Delta_i$ the step up from the barrier edge to the insulator edge. Relative to $E_F$, the insulator edge lies at $\Phi_B-qV$ at the gate and at $U+\Delta_i$ at the barrier. Their difference is the integral of $qF$ across the insulator:
\begin{equation}
U+\Delta_i-(\Phi_B-qV)=\frac{qD_d}{C_d}.
\end{equation}
Solving for $V$ gives
\begin{equation}
V=\frac{D_d}{C_d}+\frac{\Phi_B-\Delta_i-U}{q}.
\label{eq:V}
\end{equation}
This relation holds before and after the second onset.

\subsection*{5. First onset and first plateau}

As long as $U>0$, the interface layer is empty and $n_b=0$. Insert Eqs.~\eqref{eq:Dd} and \eqref{eq:U} into Eq.~\eqref{eq:V} and collect the terms without $n_s$ in a constant $V_1$:
\begin{equation}
V=V_1+qn_s\left(\frac1{C_b}+\frac1{C_d}\right)+\frac{E_{F0}(n_s)}{q},
\label{eq:Vfirst}
\end{equation}
\begin{equation}
V_1=\frac{\Phi_B-\Delta_i-\Delta E_c}{q}-\frac{\sigma_\pi}{C_b}-\frac{\sigma_\pi+\sigma_i}{C_d}.
\end{equation}
Because $E_{F0}(0)=0$, the voltage $V_1$ is the first onset. Below it both layers are empty, the gate charge is constant and $C=0$.

\textbf{Predict.} Is the capacitance just above $V_1$ equal to the series value of insulator and barrier, or smaller?

Differentiate Eq.~\eqref{eq:Vfirst} and use $dQ=q\,dn_s$. With the response of the GaN layer written as a capacitance,
\begin{equation}
\frac1{C_s}=\frac1{q^2}\frac{dE_{F0}}{dn_s},
\end{equation}
the result is
\begin{equation}
\frac1{C_1}=\frac1{C_d}+\frac1{C_b}+\frac1{C_s}.
\label{eq:C1}
\end{equation}
Since $C_s>0$, the capacitance lies below $C_dC_b/(C_d+C_b)$. It tends to that series value when $C_s$ becomes large compared with $C_d$ and $C_b$. If $E_{F0}$ is linear in $n_s$, $C_s$ is constant and the first plateau is flat.

\subsection*{6. The spill-over density}

\textbf{Predict.} Which condition on $U$ marks the second onset?

Electrons enter the interface layer when the barrier edge at the insulator reaches the Fermi level, so the condition is $U=0$. Call the heterojunction density at that point $n_{\max}$. Equation~\eqref{eq:U} then gives
\begin{equation}
\boxed{\,qn_{\max}=\sigma_\pi+\frac{C_b}{q}\left[\Delta E_c-E_{F0}(n_{\max})\right]\,}
\label{eq:nmax}
\end{equation}
This is an implicit equation, because $E_{F0}$ is taken at $n_{\max}$ itself. It has one solution: $U$ is positive at $n_s=0$, falls steadily with $n_s$, and becomes negative at large $n_s$ through its linear term.

\textbf{Predict.} Could electrons enter the barrier somewhere else first?

The barrier edge is a straight line between its two ends. At the insulator end it lies at $U$, and at the heterojunction end at $\Delta E_c-E_{F0}$, both relative to $E_F$. The insulator end reaches $E_F$ first if
\begin{equation}
E_{F0}(n_{\max})<\Delta E_c .
\label{eq:cond}
\end{equation}
By Eq.~\eqref{eq:nmax} this is the same as $qn_{\max}>\sigma_\pi$. The barrier field has then reversed and points into the GaN, so the lowest point of the barrier edge is at the insulator. Condition~\eqref{eq:cond} is a further premise of everything that follows.

\subsection*{7. Separation of the two steps}

Let $V_2$ be the gate voltage of the second onset. Up to this point $n_b=0$, so Eq.~\eqref{eq:Vfirst} may be evaluated at $n_s=n_{\max}$:
\begin{equation}
\boxed{\,V_2-V_1=qn_{\max}\left(\frac1{C_b}+\frac1{C_d}\right)+\frac{E_{F0}(n_{\max})}{q}\,}
\label{eq:dV}
\end{equation}

\textbf{Predict.} Which of $\Phi_B$, $\Delta_i$ and $\sigma_i$ change this separation?

None of them. They enter $V_1$ and $V_2$ by equal amounts and shift the whole curve along the voltage axis. The quantity $n_{\max}$ does not contain them either.

A second route checks the result. Setting $U=0$ and $n_b=0$ in Eq.~\eqref{eq:V} gives
\begin{equation}
V_2=\frac{\Phi_B-\Delta_i}{q}+\frac{qn_{\max}-\sigma_\pi-\sigma_i}{C_d},
\end{equation}
and subtracting $V_1$ leaves
\begin{equation}
V_2-V_1=\frac{\Delta E_c}{q}+\frac{\sigma_\pi}{C_b}+\frac{qn_{\max}}{C_d}.
\label{eq:dValt}
\end{equation}
Dividing Eq.~\eqref{eq:nmax} by $C_b$ shows that $\Delta E_c/q+\sigma_\pi/C_b=qn_{\max}/C_b+E_{F0}(n_{\max})/q$, which turns Eq.~\eqref{eq:dValt} into Eq.~\eqref{eq:dV}.

\subsection*{8. Capacitance above the second onset}

\textbf{Predict.} Does the heterojunction density stop growing at $n_{\max}$?

Above $V_2$ both layers respond to $U$. Introduce
\begin{equation}
\frac1{C_i}=\frac1{q^2}\frac{dE_i}{dn_b},\qquad \frac1{C_{bs}}=\frac1{C_b}+\frac1{C_s}.
\end{equation}
The interface law reads $U=-E_i(n_b)$. Its differential, together with that of Eq.~\eqref{eq:U}, gives
\begin{equation}
q\,dn_b=C_i\left(-\frac{dU}{q}\right),\qquad
q\,dn_s=C_{bs}\left(-\frac{dU}{q}\right).
\label{eq:share}
\end{equation}
The heterojunction density keeps growing, and it receives the fraction $C_{bs}/(C_{bs}+C_i)$ of the added electrons. It stays at $n_{\max}$ in the limit $C_i\to\infty$, where the barrier edge at the insulator is pinned to the Fermi level.

Adding the two parts gives $dQ=(C_{bs}+C_i)(-dU/q)$. The differential of Eq.~\eqref{eq:V} is $dV=dQ/C_d-dU/q$. Eliminating $dU$ yields
\begin{equation}
\boxed{\,\frac1{C_2}=\frac1{C_d}+\frac1{C_i+C_{bs}}\,}
\label{eq:C2}
\end{equation}
For $C_i\to0$ this returns $C_1$. For $C_i>0$ it gives $C_1<C_2<C_d$ at equal $C_s$, and for $C_i\to\infty$ it tends to $C_d$. The second step thus lifts the capacitance towards that of the insulator alone.

\subsection*{9. Numerical illustration}

Consider a model of 20 nm Al$_2$O$_3$ on 20 nm Al$_{0.25}$Ga$_{0.75}$N on GaN, with the layers normal to the $c$ axis. The relative permittivity of GaN along $c$ is 10.4 (compiled value, Ioffe Institute). The remaining parameters are assumed:
\begin{itemize}
\item relative permittivities of 9 for the insulator and 10 for the barrier;
\item a polarisation charge $\sigma_\pi/q$ of 10¹³ cm$^{-2}$;
\item a band step $\Delta E_c$ of 0.40 eV;
\item linear filling laws
\begin{equation}
E_{F0}=\frac{q^2n_s\ell_s}{\varepsilon_{\mathrm{GaN}}},\qquad E_i=\frac{q^2n_b\ell_i}{\varepsilon_b},
\end{equation}
with assumed lengths $\ell_s$ of 2 nm and $\ell_i$ of 2 nm.
\end{itemize}
The definitions of the layer responses then give $C_s=\varepsilon_{\mathrm{GaN}}/\ell_s$ and $C_i=\varepsilon_b/\ell_i$.

\textbf{Predict.} With $E_{F0}=q^2n_s/C_s$, can Eq.~\eqref{eq:nmax} be solved in closed form?

Yes. Moving the term in $n_{\max}$ to the left gives
\begin{equation}
n_{\max}=\frac{\sigma_\pi/q+C_b\,\Delta E_c/q^2}{1+C_b/C_s}.
\end{equation}

The capacitances of the layers are 0.00398 F\,m$^{-2}$ for the insulator and 0.00443 F\,m$^{-2}$ for the barrier. The model then yields:

\begin{center}
\begin{tabular}{ll}
\hline
Quantity & Value \\
\hline
Series value $C_dC_b/(C_d+C_b)$ & 0.00210 F\,m$^{-2}$ \\
First plateau $C_1$ & 0.00201 F\,m$^{-2}$ \\
Second plateau $C_2$ & 0.00368 F\,m$^{-2}$ \\
Spill-over density $n_{\max}$ & 1.013 × 10¹³ cm$^{-2}$ \\
Fermi energy $E_{F0}(n_{\max})$ & 0.353 eV \\
Separation $V_2-V_1$ & 8.09 V \\
\hline
\end{tabular}
\end{center}

The Fermi energy at the second onset is smaller than the assumed band step, so condition~\eqref{eq:cond} is met and the interface layer is the first to fill in the barrier. Of the separation, 0.353 V comes from the term $E_{F0}/q$ and the rest from the charging of insulator and barrier.

Since $n_s$ still grows above $V_2$, $E_{F0}$ reaches $\Delta E_c$ at the density $n_c=C_s\Delta E_c/q^2$. By Eq.~\eqref{eq:share}, $U$ has then fallen to $-qw$ with $w=q(n_c-n_{\max})/C_{bs}$. Equation~\eqref{eq:C2} converts this into a gate voltage above the second onset,
\begin{equation}
\delta V=w\left(1+\frac{C_{bs}+C_i}{C_d}\right),
\end{equation}
which equals 7.10 V here. Within this range above $V_2$, the second plateau of the model stays at $C_2$.